# Gate and Access-Region Trapping in the Linear-Regime Resistance of a Transistor, part 2

A field-effect transistor with a two-dimensional electron channel has trapped electrons under the gate or at the surface of the ungated access region between gate and drain. A short probe at very small drain bias, during which the trapped charge stays fixed, reads the resistance. The problem is how much each kind of trapping adds at gate voltage $V_G$.

The algebra uses atomic units, $\hbar=m_e=e=4\pi\varepsilon_0=1$. The channel has areal electron density $n$, effective mass $m$, density of states $D=m/\pi$, constant mobility $\mu$ and temperature $T$. Segments of width $W$ add resistances $\int dx/(W\mu n)$. The gate, of length $L_g$, lies $d$ above the channel in a material of dielectric constant $\kappa$. The gate barrier is $\phi_B$, the band offset $\Delta E_c$, and the interface polarization charge per area $\sigma_p$.

**Under the gate.** A uniform sheet of $N_t$ electrons per area at depth $x_t$ shifts the threshold $V_T$ rigidly by $S$:

$$V_T=\phi_B-\Delta E_c-\frac{4\pi d}{\kappa}\sigma_p,\qquad S=\frac{4\pi x_t}{\kappa}N_t .\qquad(3)$$

Charge below the channel is not covered. With overdrive $u=V_G-V_T$, linear charge control gives

$$n=Cu,\qquad \frac1C=\frac{4\pi d}{\kappa}+\frac{\pi}{m}.\qquad(4)$$

$$\Delta R_g=\frac{L_g}{W\mu C}\frac{S}{u(u-S)} .\qquad(5)$$

A shift with a smooth maximum $S$ along the gate weakens the divergence to $(u-S)^{-1/2}$.

Fermi statistics for one subband at fixed energy give

$$u=\frac nC+kT\ln\!\left(1-e^{-n/DkT}\right),\qquad(6)$$

with $u-S$ replacing $u$ after trapping. The resistance stays finite, and (5) overestimates the increment. At $u=S$, for $C\ll D$, $q=n/(CkT)$ obeys

$$q=\ln\frac{D}{Cq},\qquad(8)$$

and the channel conducts as if its overdrive were $q\,kT$.

**Access region.** Far from the gate edge, $N_s$ surface electrons per area over a length $L_t$ remove equally many from the channel density $n_a$:

$$\boxed{\;\Delta R_a=\frac{L_t}{W\mu}\left[\frac1{n_a-N_s}-\frac1{n_a}\right]=\frac{L_t}{W\mu}\,\frac{N_s}{n_a(n_a-N_s)}\;}\qquad(9)$$

Under the gate, the loss per trapped electron is $CS/N_t$:

$$C=\frac{\kappa}{4\pi}\,\frac{1}{d+\kappa/4m},\qquad
\frac{CS}{N_t}=\frac{x_t}{d+\kappa/4m}.\qquad(10)$$

For a remote gate above the surface, this loss tends to one and $C$ to zero.

### (g) How far from the gate is far enough?

**Model the gate as a thin conducting half-plane at height $d$ above the channel, in a uniform dielectric. Treat the channel as a plane at fixed potential. Find how much a change $\delta V$ of the gate voltage alters the density at a distance $x$ outside the gate edge.**

**Solution.** Let $z=x+iy$, with the channel at $y=0$ and the gate at $y=d$, $x<0$. Introduce $w=\varphi+i\chi$ by

$$z=\frac d\pi\left(1+w+e^w\right).$$

On $\chi=0$ this gives $y=0$ and $x=(d/\pi)(1+\varphi+e^\varphi)$, which runs once over the whole channel. On $\chi=\pi$, where $e^w=-e^\varphi$, it gives $y=d$ and $x=(d/\pi)(1+\varphi-e^\varphi)$. The last expression has its maximum, zero, at $\varphi=0$, so this line covers the two faces of the gate. The function $\delta V\,\chi/\pi$ is harmonic, being the imaginary part of an analytic function. It equals zero on the channel and $\delta V$ on the gate, so it is the required change of potential.

For an analytic function, $dw/dz=\partial\chi/\partial y+i\,\partial\chi/\partial x$. On the channel the second term vanishes, and

$$\frac{\partial\chi}{\partial y}=\left(\frac{dz}{dw}\right)^{-1}=\frac{\pi}{d\,(1+e^\varphi)} .$$

The field at the channel is $\delta V/\pi$ times this, and the induced electron density is $\kappa/4\pi$ times the field:

$$\delta n(x)=\frac{\kappa\,\delta V}{4\pi d}\,\frac1{1+e^\varphi},\qquad \frac{\pi x}{d}=1+\varphi+e^\varphi .\qquad(11)$$

Deep under the gate $\varphi\to-\infty$, and the parallel-plate value is recovered. Far outside, $e^\varphi\simeq\pi x/d$, and $\delta n\simeq\kappa\,\delta V/(4\pi^2x)$. This tail falls only as $1/x$, so in this model the independence of $V_G$ improves slowly with distance. At distances comparable with the gate length or larger, a gate of finite length gives a faster fall, and air above the surface weakens the tail further. The independence fails within about one barrier thickness of the gate edge, where the gate still controls a large part of the density. Trapped charge in that strip acts in part like charge under the gate.

### (h) Worked example

**Take round parameters of the kind met in AlGaN/GaN transistors: $d=20$ nm, $\kappa=9$, $m=0.20$, $L_g=500$ nm, $\mu=1500$ cm²/Vs, $\phi_B=1.30$ eV, $\Delta E_c=0.35$ eV, $\sigma_p=1.1\times10^{13}$ cm⁻², $T=300$ K. Under the gate, $N_t=1\times10^{12}$ cm⁻² at $x_t=15$ nm. In the access region, $n_a=8.5\times10^{12}$ cm⁻² and $N_s=3\times10^{12}$ cm⁻² over $L_t=1000$ nm, beginning 200 nm from the gate edge. Compare the two increments as $V_G$ is lowered.**

**Solution.** Resistances are quoted multiplied by the width, in Ω mm.

*Threshold.* The charge $\sigma_p$ produces a barrier field of 2.21 MV/cm when the channel is empty, hence a drop of 4.42 V over 20 nm. Equation (3) gives $V_T=1.30-0.35-4.42=-3.47$ V. The trapped sheet has one eleventh of that charge and a lever arm of 15 nm, so $S=(2.21/11)\ \text{MV/cm}\times15\ \text{nm}=0.30$ V. The threshold moves to $-3.17$ V.

*Loss per trapped electron.* The length $\kappa/4m$ is 11.25 bohr, or 0.6 nm, and (10) gives $15/20.6=0.73$. A finite-difference solution of Poisson's equation with Fermi occupation, at $V_G=-1$ V, gives 0.727. With the gate 2000 nm above the surface, the same calculation gives 0.990, and a 3.1 V change of gate voltage then alters the density by 0.90 percent. This is the remote-gate limit of part (f).

*Access increment.* With the electron charge restored, (9) reads

$$W\Delta R_a=\frac{L_t}{e\mu}\left[\frac1{5.5}-\frac1{8.5}\right]10^{-12}\ \text{cm}^2=0.267\ \Omega\,\text{mm}.$$

*Gate increment.* The capacitance is $C=2.415\times10^{12}$ cm⁻² per volt, and $L_g/(e\mu C)=0.862$ Ω mm V. At $V_G=-2$ V, $u=1.47$ V and $u-S=1.17$ V, so

$$W\Delta R_g=0.862\times\frac{0.302}{1.47\times1.17}\approx0.15\ \Omega\,\text{mm}.$$

Other gate voltages give the following values, in Ω mm. The last column uses the full statistics of (6).

| $V_G$ (V) | linear law (5) | full statistics |
|---|---|---|
| 0 | 0.024 | 0.024 |
| −1 | 0.048 | 0.048 |
| −2 | 0.151 | 0.148 |
| −2.5 | 0.40 | 0.38 |
| −2.9 | 1.67 | 1.38 |
| −3.1 | 9.7 | 4.8 |

With full statistics the gate increment grows by a factor of about 200 between 0 and $-3.1$ V, while (9) stays at 0.267 Ω mm. The linear law lies above the full result, as part (d) requires. At $-3.1$ V, only 0.07 V above the shifted threshold, it is too large by a factor of two.

The resistance at the shifted threshold follows from (8). The term $\pi/m$ is 2.9 percent of $1/C$, so $D/C\approx35$, and $q=\ln(35/q)$ has the solution $q\approx2.6$. With $kT=25.9$ meV, the trapped channel at $V_G=-3.17$ V behaves as if its overdrive were about 0.067 V. Its resistance is then near $0.862/0.067\approx13$ Ω mm, where the linear law has its pole.

*Change of dominant mechanism.* Setting (5) equal to (9) gives $u^2-Su-P=0$ with $P=L_gS/(W\mu C\,\Delta R_a)$. The root above $S$ is

$$u_\times=\frac S2+\sqrt{\frac{S^2}{4}+P} .$$

Here $P=0.862\times0.302/0.267=0.975$ V², so $u_\times\approx1.15$ V and $V_G\approx-2.3$ V. Full statistics give $-2.34$ V. Above this gate voltage the access charge adds more resistance in this example; below it, the charge under the gate does.

*Sum.* At $V_G=-1$ V the two formulas add up to 0.3154 Ω mm. Adding the resistances of 1 nm slices of the whole device, with gated densities from the Poisson solution, gives 0.3152 Ω mm.

### (i) Neglected effects and the real device

**Estimate how far the main simplifications move these numbers, and decide which of them matters most.**

**Solution.** The first four estimates refer to the gate increment at $V_G=-2$ V and are relative to its full-statistics value of 0.148 Ω mm.

*Mobility.* Suppose that the mobility decreases when the density decreases, as $\mu(n/n_a)^p$, with the assumed value $p=0.3$. The gated resistance then varies as $n^{-1-p}$. For a small loss of density, its change differs from the constant-mobility result by the factor $(1+p)(n_a/n)^p$. The densities before and after trapping are about 3.6 and $2.8\times10^{12}$ cm⁻². With an intermediate value of 3.2, the factor is $1.3\times(8.5/3.2)^{0.3}\approx1.74$. The direct evaluation gives an increase of 75 percent. This is the largest correction found here. It also steepens the growth toward threshold, which then exceeds that of (5) down to about $-3.1$ V, until the thermal cutoff takes over. The same law raises the access increment by 40 percent, to 0.37 Ω mm, and moves the crossover of part (h) to about $-2.2$ V.

*Confinement.* The field that binds the electrons to the interface raises the subband as the channel fills, which lowers $n$ at a given $V_G$. An estimate with the ground level of a triangular well, $2.338\,(F^2/2m)^{1/3}$ with the mean field $F=2\pi n/\kappa$, raises the increment by 14 percent. Near the shifted threshold the levels of this well lie closer together than $kT$, so several subbands are occupied and (6) is only approximate there.

*Drain bias.* A drop of 0.1 V along the gated channel lowers the mean overdrive by 0.05 V. By (5), this raises the increment by about $0.05\,(1/1.47+1/1.17)\approx8$ percent, and integration over the channel gives 7.9 percent. The relative error grows as $u-S$ shrinks, so the probing bias must be reduced near threshold.

*Temperature.* At 425 K the wider thermal distribution changes the increment by $-2.1$ percent. A mobility falling as $T^{-1.5}$, an assumed law, multiplies both increments by 1.69 and leaves their ratio alone.

*Fringing.* With (11), lowering $V_G$ from 0 to $-3.1$ V raises the access increment by 2.9 percent. If the stretch of the same length began 20 nm from the gate edge, the rise would be 8.6 percent, with each trapped electron still counted as one lost channel electron. For a thin gate both figures are upper estimates, because (11) assumes an endless gate and a dielectric that also fills the space above the surface. A tall or T-shaped gate under thick passivation can exceed them: with a head overhanging by 150 nm at 100 nm above the surface, and a dielectric constant of 7 filling the space above, the rises are about 5 and 16 percent. At the edge itself, $x=0$, equation (11) gives $1/(1+e^\varphi)=0.78$. The fringing field then removes about $6\times10^{12}$ cm⁻² of the channel electrons there. A surface sheet that begins at this edge takes less than half of its own density from the channel below its end, because it covers only one side and the gate screens part of it. Formula (9) does not hold in this strip. Since the density there falls with $V_G$, access charge reaching up to the gate adds a resistance that rises as $V_G$ is lowered.

*Gate current and breakdown.* The barrier field of 2.21 MV/cm is not far below the rough breakdown field of GaN, 3 MV/cm. Tunnelling through the ideal gate barrier at this field is estimated at $7\times10^{-5}$ mA/mm. The gated channel alone would carry about 1.4 mA/mm at $V_G=-3.1$ V and a drain bias of 0.01 V, which is small compared with the overdrive of 0.07 V. Leakage through defects is not included.

*Is the trapped charge fixed?* In the field at threshold, an electron bound by 2.0 eV at 15 nm depth would need about 1.6 ms to tunnel to the channel, by a semiclassical estimate that assumes an empty final state at its energy. The barrier band drops by 1.1 eV between trap and interface and the channel edge lies another 0.35 eV lower, so the level is about 0.55 eV below the channel edge and no such state exists. This route is therefore closed, and that is what holds the charge. The figure itself is uncertain: it uses a parabolic band for a level near midgap, and a two-band dispersion with a gap near 4 eV shortens it to about 5 to 7 µs, only a few times a probing pulse of 1 µs. With a binding energy of 0.6 eV the same estimate gives 4 ps, so such a level could not hold its charge there. For the 2.0 eV surface trap in the weaker access field the estimate is about $10^{19}$ s. Thermal emission from 2.0 eV is also slow, since this energy is about $55\,kT$ at 425 K.

**Beside a real device.** The barrier thickness, polarization charge and mobility are roughly typical of AlGaN/GaN transistors. The trap depth of 2.0 eV is large compared with levels of roughly 0.5 to 1 eV inferred from current transients, and it was chosen so that the charge stays in place. The choice has a price: at 15 nm depth such a level lies 0.6 to 1.5 eV below the channel Fermi level over the whole sweep, and below that of the gate, so in equilibrium it is full before any stress. The empty surface level likewise starts 0.75 eV below the Fermi level. The state before trapping would have to be prepared, for instance by illumination, so this level illustrates a fixed charge and is not a model of a trap filled by stress. Such shallower levels may lie elsewhere, for instance in the buffer, where the rigid shift of part (b) is not assured. Real trapped charge also need not be uniform along the gate, which by part (e) can weaken the power of the divergence. Among the effects sized here, the density dependence of the mobility moves the gate increment most, by three quarters of its value at $-2$ V. The numbers near $-2$ V are therefore good to a factor of about two at best. Closer to threshold they are less certain: at $-3.1$ V the same assumed mobility law makes the gate increment about three times as large.

The contrast can serve to locate trapped charge. Suppose that charge trapped in one of the two places considered here is the only change in the device. An added resistance that stays nearly constant as $V_G$ is swept then points to the access region, and one that rises steeply toward threshold points to the gate. This reading holds if the trapped charge is the same at every $V_G$ of the sweep and if the drain bias is small compared with $u-S$. The access charge must also lie many barrier thicknesses from the gate edge, with no field plate connected to the gate above it, and must leave the channel there far from empty. In a nearly emptied channel even the weak fringing field of a distant gate can change the resistance noticeably.

## Table of computed values

```
barrier thickness 20 nm, dielectric constant 9.0, mass 0.20 m_e
gate length 500 nm, mobility 1500 cm2/Vs, T 300 K
gate barrier 1.30 eV, band offset 0.35 eV
polarization charge 1.10e+13 cm^-2
trapped under gate 1.00e+12 cm^-2 at depth 15 nm
access density 8.50e+12 cm^-2, trapped there 3.00e+12 cm^-2
access stripe length 1000 nm, starts 200 nm from gate edge
threshold before trapping -3.473 V
threshold shift S 0.302 V, shifted threshold -3.172 V
charge control C 2.415e+12 cm^-2 per V
share of pi/m in 1/C 2.9 percent
prefactor Lg/(mu C) 0.862 ohm mm V
thermal density D kT 2.16e+12 cm^-2, kT 25.9 meV
channel electrons lost per trap under gate 0.727
same for surface charge with remote gate 0.990
remote gate: density change for 3.1 V swing 0.90 percent
access increment 0.267 ohm mm at every gate voltage
gate increment: V_G (V), linear law (ohm mm), full statistics (ohm mm)
    0.0     0.0236     0.0236
   -1.0     0.0484     0.0482
   -2.0     0.1505     0.1477
   -2.5     0.3975     0.3769
   -2.9     1.6683     1.3801
   -3.1     9.7126     4.7677
growth of gate increment from 0 to -3.1 V, full statistics: factor 202
equal increments at V_G -2.325 V (linear), -2.343 V (full)
total increment at -1 V, device sum 0.3152 ohm mm
total increment at -1 V, formulas 0.3154 ohm mm
changes of the gate increment at V_G = -2 V from neglected effects:
  confinement energy +14.0 percent
  mobility as density to the power 0.3: +74.7 percent
  statistics at 425 K -2.1 percent
  drain bias 0.1 V all along the channel +7.9 percent
mobility as T^-1.5: both increments at 425 K times 1.69
fringing, access increment from 0 to -3.1 V: +2.9 percent
same, stripe starting 20 nm from gate edge: +8.6 percent
barrier field at threshold 2.21 MV/cm (rough GaN breakdown 3 MV/cm)
gate tunnelling current at threshold 7.3e-05 mA/mm
channel-limited drain current at -3.1 V, 0.1 V drain bias 14.4 mA/mm
tunnel escape, 2.0 eV trap under gate 1.6e-03 s
tunnel escape, 0.6 eV trap under gate 4.2e-12 s
tunnel escape, 2.0 eV surface trap 1.8e+19 s
probing pulse 1e-06 s
```
